# The Biaxial Modulus of a Cubic (001) Film: a program that tests the result

```python
"""Biaxial modulus of a cubic (001) film.

Result under test: equal in-plane strains e and a traction-free surface give
    e_zz = -(2 C12/C11) e,   stress = M e,   energy density = M e^2,
    M = C11 + C12 - 2 C12^2/C11.
C11, C12, C44: cubic elastic constants; z: film normal; tension is positive.
Strain is measured from the relaxed film lattice. Example moduli are in GPa.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar


def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def cubic_tensor(c11, c12, c44):
    d = np.eye(3)
    same = np.zeros((3, 3, 3, 3))
    for i in range(3):
        same[i, i, i, i] = 1
    return (c12 * np.einsum('ij,kl->ijkl', d, d)
            + c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
            + (c11 - c12 - 2 * c44) * same)


def rotate(tensor, axes):
    return np.einsum('ia,jb,kc,ld,abcd->ijkl', axes, axes, axes, axes,
                     tensor, optimize=True)


def film_response(tensor):
    """Unit equal in-plane strain; solve all three zero-traction conditions."""
    plane = np.diag([1.0, 1.0, 0.0])
    load = np.einsum('ikl,kl->i', tensor[:, 2], plane)
    d = np.linalg.solve(tensor[:, 2, :, 2], -load)
    normal = np.array([0.0, 0.0, 1.0])
    strain = plane + (np.outer(d, normal) + np.outer(normal, d)) / 2
    return np.einsum('ijkl,kl->ij', tensor, strain), strain


# --- Test: cubic symmetry and the full traction problem, random crystal ---
rng = np.random.default_rng(4)
a6 = rng.normal(size=(6, 6))
voigt_matrix = a6 @ a6.T + np.eye(6)
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
general = voigt_matrix[index[:, :, None, None], index[None, None, :, :]]
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        matrix = np.diag(signs)[:, list(perm)].astype(float)
        if np.linalg.det(matrix) > 0:
            rotations.append(matrix)
assert len(rotations) == 24
averaged = sum(rotate(general, r) for r in rotations) / 24
r11, r12, r44 = (averaged[0, 0, 0, 0], averaged[0, 0, 1, 1],
                 averaged[0, 1, 0, 1])
assert np.allclose(averaged, cubic_tensor(r11, r12, r44), atol=1e-10)
stress, strain = film_response(averaged)
assert np.allclose(stress, biaxial_modulus(r11, r12) * np.diag([1, 1, 0]),
                   atol=1e-9)
assert np.allclose(strain, np.diag([1, 1, -2 * r12 / r11]), atol=1e-9)

# --- Test: fcc crystal of Morse pairs, well depth 1 and pair distance 1 ---
sites = np.array([v for v in itertools.product(range(-6, 7), repeat=3)
                  if sum(v) % 2 == 0 and any(v)]) / 2


def pair_sum(vectors):
    r = np.sqrt((vectors**2).sum(axis=1))
    x = np.exp(-4 * (r - 1))
    return 0.5 * np.sum(x * x - 2 * x)


a_morse = minimize_scalar(lambda a: pair_sum(a * sites), bounds=(1.1, 1.6),
                          method='bounded', options={'xatol': 1e-10}).x


def lattice_energy(ex, ey, ez):
    stretch = np.array([1 + ex, 1 + ey, 1 + ez])
    return pair_sum(a_morse * sites * stretch) / (a_morse**3 / 4)


def relaxed_thickness(e):
    return minimize_scalar(lambda z: lattice_energy(e, e, z),
                           bounds=(-0.02, 0.02), method='bounded',
                           options={'xatol': 1e-10}).x


s = 1e-3
w0 = lattice_energy(0, 0, 0)
m11 = (lattice_energy(s, 0, 0) + lattice_energy(-s, 0, 0) - 2 * w0) / s**2
m12 = (lattice_energy(s, s, 0) - lattice_energy(s, -s, 0)
       - lattice_energy(-s, s, 0) + lattice_energy(-s, -s, 0)) / (4 * s**2)
z_plus, z_minus = relaxed_thickness(s), relaxed_thickness(-s)
m_energy = (lattice_energy(s, s, z_plus) + lattice_energy(-s, -s, z_minus)
            - 2 * w0) / (2 * s**2)


def lattice_stress(e, z, d=1e-4):
    return (lattice_energy(e + d, e, z) - lattice_energy(e - d, e, z)) / (2*d)


m_stress = (lattice_stress(s, z_plus) - lattice_stress(-s, z_minus)) / (2 * s)
m_formula = biaxial_modulus(m11, m12)
ratio_lattice = (z_plus - z_minus) / (2 * s)
# finite strain steps leave relative errors of order 1e-4
assert m11 > m12 > 0
assert abs(m_energy / m_formula - 1) < 1e-3
assert abs(m_stress / m_formula - 1) < 1e-3
assert abs(ratio_lattice / (-2 * m12 / m11) - 1) < 1e-3

# --- Worked example: rough values for SiGe (20 % Ge) on Si(001) ---
c11, c12, c44 = 160.0, 60.0, 77.0        # GPa
misfit_strain = -0.008
thickness = 10.0                         # nm
a_substrate = 0.543                      # nm
wafer = 700e-6                           # m
M = biaxial_modulus(c11, c12)
crystal = cubic_tensor(c11, c12, c44)
sigma = M * misfit_strain
e_zz = -2 * c12 / c11 * misfit_strain
a_film = a_substrate / (1 + misfit_strain)
c_film = a_film * (1 + e_zz)
energy_density = M * 1e9 * misfit_strain**2
energy_atom = energy_density * (a_film * 1e-9)**3 / 8 / constants.e * 1e3
film_force = sigma * thickness           # GPa nm = N/m

# Compliance form and cube-axis Young modulus and Poisson ratio
stiffness = np.diag([c11 - c12] * 3 + [c44] * 3)
stiffness[:3, :3] += c12
compliance = np.linalg.inv(stiffness)
s11, s12 = compliance[0, 0], compliance[0, 1]
young, poisson = 1 / s11, -s12 / s11
assert abs(young / (1 - poisson) - M) < 1e-9
assert abs((c11 - c12) * (c11 + 2 * c12) / c11 - M) < 1e-9

# In-plane direction and film normal
for angle in (0.2, 0.6, np.pi / 4):
    co, si = np.cos(angle), np.sin(angle)
    turn = np.array([[co, si, 0], [-si, co, 0], [0, 0, 1]])
    turned_stress = film_response(rotate(crystal, turn))[0]
    assert np.allclose(turned_stress, M * np.diag([1, 1, 0]), atol=1e-9)
axes111 = np.array([[1, -1, 0], [1, 1, -2], [1, 1, 1]], float)
axes011 = np.array([[1, 0, 0], [0, 1, -1], [0, 1, 1]], float)
axes111 /= np.linalg.norm(axes111, axis=1)[:, None]
axes011 /= np.linalg.norm(axes011, axis=1)[:, None]
stress111 = film_response(rotate(crystal, axes111))[0]
stress011 = film_response(rotate(crystal, axes011))[0]
isotropic = cubic_tensor(c11, c12, (c11 - c12) / 2)
for axes in (axes111, axes011):
    assert np.allclose(film_response(rotate(isotropic, axes))[0],
                       M * np.diag([1, 1, 0]), atol=1e-9)
assert abs(stress111[0, 0] - stress111[1, 1]) < 1e-9
assert abs(stress111[0, 0] / M - 1) > 0.05
assert abs(stress011[0, 0] - stress011[1, 1]) > 1

# Polycrystal (uniform-strain) average, for comparison
bulk = (c11 + 2 * c12) / 3
shear = (c11 - c12 + 3 * c44) / 5
nu_avg = (3 * bulk - 2 * shear) / (2 * (3 * bulk + shear))
M_avg = 2 * shear * (1 + nu_avg) / (1 - nu_avg)

# --- Neglected effects ---
# Third-order elasticity, rough silicon-like constants in GPa
c111, c112, c123 = -800.0, -450.0, -60.0


def nonlinear_energy(ex, ey, ez):
    q = np.array([ex + ex**2 / 2, ey + ey**2 / 2, ez + ez**2 / 2])
    total = q.sum()
    return (c11 / 2 * np.sum(q**2)
            + c12 * (q[0] * q[1] + q[1] * q[2] + q[2] * q[0])
            + c111 / 6 * np.sum(q**3)
            + c112 / 2 * np.sum(q**2 * (total - q)) + c123 * np.prod(q))


def nonlinear_change(e, d=1e-5):
    """Relative change of true (current-area) stress against M e."""
    def normal_force(z):
        return (nonlinear_energy(e, e, z + d)
                - nonlinear_energy(e, e, z - d)) / (2 * d)
    z = brentq(normal_force, -0.05, 0.05, xtol=1e-14)
    nominal = (nonlinear_energy(e + d, e, z)
               - nonlinear_energy(e - d, e, z)) / (2 * d)
    return nominal / ((1 + e) * (1 + z)) / (M * e) - 1


# the correction must vanish in proportion to the strain
assert abs(nonlinear_change(5e-4) / nonlinear_change(1e-3) - 0.5) < 0.03
nonlinear = nonlinear_change(misfit_strain)

# Alloy softening: linear mixing with rough germanium constants
ge11, ge12, ge_fraction = 130.0, 50.0, 0.2
M_mixed = biaxial_modulus((1 - ge_fraction) * c11 + ge_fraction * ge11,
                          (1 - ge_fraction) * c12 + ge_fraction * ge12)

# Growth temperature: rough softening rate and expansion difference
t_growth, t_room = 900.0, 300.0          # K
softening_rate, expansion_difference = 1e-4, 6e-7   # 1/K
softening = -softening_rate * (t_growth - t_room)
misfit_change = expansion_difference * (t_growth - t_room) / abs(misfit_strain)

# Wafer yielding: minimise sliced plate energy with a force on one face
slices = 2000
z_mid = (np.arange(slices) + 0.5) / slices - 0.5     # units of wafer thickness
gram = np.array([[1.0, z_mid.mean()], [z_mid.mean(), (z_mid**2).mean()]])
unit = abs(film_force) / (M * 1e9 * wafer)
stretch_bend = np.linalg.solve(gram, unit * np.array([1.0, 0.5]))
wafer_strain = stretch_bend @ np.array([1.0, 0.5])
assert abs(wafer_strain / (4 * unit) - 1) < 1e-5

# Air pressure and a rough surface stress of 1 N/m
air_ratio = constants.atm / (abs(sigma) * 1e9)
surface_stress = 1.0
surface_ratio = surface_stress / abs(film_force)

# Misfit dislocations: released work against isotropic line energy
burgers = a_substrate / np.sqrt(2)


def line_balance(h):
    line = (shear * burgers**2 * (1 - nu_avg / 4)
            / (4 * np.pi * (1 - nu_avg)) * (np.log(h / burgers) + 1))
    return abs(sigma) * h * burgers / 2 - line


h_critical = brentq(line_balance, 3.0, 1000.0)
assert line_balance(thickness) < 0

print(f"Morse crystal C12/C11: {m12 / m11:.4f}")
print(f"Morse M/C11, from energy: {m_energy / m11:.5f}")
print(f"Morse M/C11, from stress: {m_stress / m11:.5f}")
print(f"Morse M/C11, from formula: {m_formula / m11:.5f}")
print(f"Morse e_zz/e, relaxed: {ratio_lattice:.5f}")
print(f"Morse e_zz/e, formula: {-2 * m12 / m11:.5f}")
print(f"Input C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"Input in-plane strain: {100 * misfit_strain:.2f} %")
print(f"Input film thickness: {thickness:.0f} nm")
print(f"Input wafer thickness: {wafer * 1e6:.0f} um")
print(f"Input substrate lattice parameter: {a_substrate:.3f} nm")
print(f"Term 2 C12^2/C11: {2 * c12**2 / c11:.1f} GPa")
print(f"Biaxial modulus M: {M:.1f} GPa")
print(f"M converted: {M * 1e9 * 1e-27 / constants.e:.0f} eV/nm^3")
print(f"Clamped modulus C11+C12: {c11 + c12:.1f} GPa")
print(f"Ratio e_zz/e: {-2 * c12 / c11:.3f}")
print(f"Thickness strain e_zz: {100 * e_zz:.2f} %")
print(f"Film stress: {sigma:.3f} GPa")
print(f"Clamped in-plane stress: {(c11 + c12) * misfit_strain:.3f} GPa")
print(f"Clamped normal stress: {2 * c12 * misfit_strain:.3f} GPa")
print(f"Relaxed film lattice parameter: {a_film:.4f} nm")
print(f"Vertical film lattice parameter: {c_film:.4f} nm")
print(f"Energy density: {energy_density / 1e6:.2f} MJ/m^3")
print(f"Energy per atom: {energy_atom:.2f} meV")
print(f"Energy per film area: {energy_density * thickness * 1e-9:.3f} J/m^2")
print(f"Film force per width: {film_force:.1f} N/m")
print(f"Cube-axis Young modulus: {young:.1f} GPa")
print(f"Cube-axis Poisson ratio: {poisson:.4f}")
print(f"Polycrystal G: {shear:.1f} GPa, Poisson ratio: {nu_avg:.3f}")
print(f"Polycrystal E/(1-nu): {M_avg:.1f} GPa ({100*(M_avg/M-1):+.1f} %)")
print(f"(111) film modulus: {stress111[0, 0]:.1f} GPa")
print(f"(011) film stress/strain along [100]: {stress011[0, 0]:.1f} GPa")
print(f"(011) film stress/strain along [01-1]: {stress011[1, 1]:.1f} GPa")
print(f"Input C111, C112, C123: {c111:.0f}, {c112:.0f}, {c123:.0f} GPa")
print(f"Nonlinear change of stress size: {100 * nonlinear:+.1f} %")
print(f"Input Ge C11, C12: {ge11:.0f}, {ge12:.0f} GPa")
print(f"Alloy-mixed M: {M_mixed:.1f} GPa ({100*(M_mixed/M-1):+.1f} %)")
print(f"Input growth, room temperature: {t_growth:.0f}, {t_room:.0f} K")
print(f"Input softening rate: {softening_rate:.0e} 1/K")
print(f"Input expansion difference: {expansion_difference:.0e} 1/K")
print(f"Modulus change at growth: {100 * softening:+.1f} %")
print(f"Misfit size change at growth: {100 * misfit_change:+.1f} %")
print(f"Wafer face strain: {wafer_strain:.1e}")
print(f"Wafer strain/film strain: {wafer_strain/abs(misfit_strain):.1e}")
print(f"Air pressure/film stress: {air_ratio:.1e}")
print(f"Input surface stress: {surface_stress:.0f} N/m")
print(f"Surface stress/film force: {100 * surface_ratio:.1f} %")
print(f"Burgers vector length: {burgers:.3f} nm")
print(f"Rough critical thickness: {h_critical:.1f} nm")
print("all good")
```

It prints:

```
Morse crystal C12/C11: 0.6971
Morse M/C11, from energy: 0.72515
Morse M/C11, from stress: 0.72516
Morse M/C11, from formula: 0.72514
Morse e_zz/e, relaxed: -1.39427
Morse e_zz/e, formula: -1.39427
Input C11, C12, C44: 160, 60, 77 GPa
Input in-plane strain: -0.80 %
Input film thickness: 10 nm
Input wafer thickness: 700 um
Input substrate lattice parameter: 0.543 nm
Term 2 C12^2/C11: 45.0 GPa
Biaxial modulus M: 175.0 GPa
M converted: 1092 eV/nm^3
Clamped modulus C11+C12: 220.0 GPa
Ratio e_zz/e: -0.750
Thickness strain e_zz: 0.60 %
Film stress: -1.400 GPa
Clamped in-plane stress: -1.760 GPa
Clamped normal stress: -0.960 GPa
Relaxed film lattice parameter: 0.5474 nm
Vertical film lattice parameter: 0.5507 nm
Energy density: 11.20 MJ/m^3
Energy per atom: 1.43 meV
Energy per film area: 0.112 J/m^2
Film force per width: -14.0 N/m
Cube-axis Young modulus: 127.3 GPa
Cube-axis Poisson ratio: 0.2727
Polycrystal G: 66.2 GPa, Poisson ratio: 0.213
Polycrystal E/(1-nu): 204.1 GPa (+16.7 %)
(111) film modulus: 220.0 GPa
(011) film stress/strain along [100]: 190.2 GPa
(011) film stress/strain along [01-1]: 230.6 GPa
Input C111, C112, C123: -800, -450, -60 GPa
Nonlinear change of stress size: +2.6 %
Input Ge C11, C12: 130, 50 GPa
Alloy-mixed M: 168.3 GPa (-3.8 %)
Input growth, room temperature: 900, 300 K
Input softening rate: 1e-04 1/K
Input expansion difference: 6e-07 1/K
Modulus change at growth: -6.0 %
Misfit size change at growth: +4.5 %
Wafer face strain: 4.6e-07
Wafer strain/film strain: 5.7e-05
Air pressure/film stress: 7.2e-05
Input surface stress: 1 N/m
Surface stress/film force: 7.1 %
Burgers vector length: 0.384 nm
Rough critical thickness: 16.6 nm
all good
```
